\section*{Transient surface heating by a stationary Gaussian beam}

\subsection*{Statement}

A beam with absorbed power $P$ is switched on at time $t=0$ and held at a fixed place on the flat surface of a solid. Let $r$ be the distance from the beam axis and $z\ge 0$ the depth below the surface. The absorbed flux is
\begin{equation}
q(r)=\frac{P}{\pi w^{2}}\,e^{-r^{2}/w^{2}},\qquad t>0 .
\label{flux}
\end{equation}
The length $w$ is the radius at which the flux has fallen to $1/e$ of its centre value. If a beam is specified by its $1/e^{2}$ radius $w_2$, its flux varies as $e^{-2r^{2}/w_2^{2}}$, and therefore $w=w_2/\sqrt2$.

The solid has thermal conductivity $k$, volumetric heat capacity $C$ and diffusivity $\alpha=k/C$. The symbol $T$ denotes the temperature rise above the uniform initial temperature. At the centre of the spot,
\begin{equation}
T(0,0,t)=\frac{P}{\pi^{3/2}k\,w}\,\arctan\!\frac{2\sqrt{\alpha t}}{w}.
\label{main}
\end{equation}
This is the highest temperature rise in the solid at time $t$. Its two limiting forms are
\begin{equation}
T(0,0,t)\to\frac{2q(0)}{k}\sqrt{\frac{\alpha t}{\pi}}\quad(4\alpha t\ll w^{2}),
\qquad
T(0,0,t)\to T_\infty=\frac{P}{2\sqrt{\pi}\,k\,w}\quad(t\to\infty).
\label{limits}
\end{equation}
The first is the one-dimensional law for a uniformly heated surface with flux $q(0)$. The second is the steady value. Half of the steady value is reached at $t=w^{2}/(4\alpha)$.

\subsection*{Premises}

\begin{enumerate}
\item The solid fills the half-space $z>0$, and $k$ and $C$ are constants.
\item Heat moves in the solid by Fourier conduction.
\item All absorption takes place at $z=0$, and the surface exchanges no other heat with its surroundings.
\item If a metal coating serves as the absorber, it stores no heat, carries none sideways and has no thermal resistance towards the solid. Sideways conduction is restored for the steady state in a later section.
\item The temperature rise is zero at $t=0$ and bounded during any finite time.
\end{enumerate}

The problem to be solved is therefore
\begin{equation}
\frac{\partial T}{\partial t}=\alpha\nabla^{2}T,\qquad
-k\left.\frac{\partial T}{\partial z}\right|_{z=0}=q(r),\qquad
T\big|_{t=0}=0 .
\label{problem}
\end{equation}

\subsection*{Proof}

\paragraph{Step 1: response to a short deposit.}
Suppose that unit energy is released at one surface point at time zero. In an infinite solid the temperature would be the heat kernel $(4\pi\alpha\tau)^{-3/2}e^{-R^{2}/(4\alpha\tau)}/C$, where $R$ is the distance from the source and $\tau$ the elapsed time. This kernel is even in $z$, so it sends no heat across the plane $z=0$. Half of its energy lies on each side of that plane. A half-space that receives all the energy therefore has twice this temperature. With $u=2\sqrt{\alpha\tau}$ the response is
\begin{equation}
\frac{2}{C\,\pi^{3/2}u^{3}}\,e^{-R^{2}/u^{2}} .
\label{point}
\end{equation}

Now spread the unit energy over the surface with density $e^{-r^{2}/w^{2}}/(\pi w^{2})$. The responses (\ref{point}) add, because the heat equation is linear. The sum separates into one integral for each surface coordinate. For the coordinate $x$, with source position $x'$, completing the square gives
\begin{equation}
\frac{x'^{2}}{w^{2}}+\frac{(x-x')^{2}}{u^{2}}
=\frac{w^{2}+u^{2}}{w^{2}u^{2}}\left(x'-\frac{w^{2}x}{w^{2}+u^{2}}\right)^{2}
+\frac{x^{2}}{w^{2}+u^{2}} .
\label{square}
\end{equation}
The Gaussian integral over $x'$ contributes $\sqrt{\pi}\,wu/\sqrt{w^{2}+u^{2}}$, so that
\begin{equation}
\int_{-\infty}^{\infty}\frac{e^{-x'^{2}/w^{2}}}{\sqrt{\pi}\,w}\,
\frac{e^{-(x-x')^{2}/u^{2}}}{\sqrt{\pi}\,u}\,dx'
=\frac{e^{-x^{2}/(w^{2}+u^{2})}}{\sqrt{\pi}\sqrt{w^{2}+u^{2}}} .
\label{conv}
\end{equation}
The second surface coordinate gives the same factor. The depth factor that remains from (\ref{point}) is $2e^{-z^{2}/u^{2}}/(\sqrt{\pi}\,u)$. The temperature per unit deposited energy is the product
\begin{equation}
g(r,z,\tau)=\frac{2}{C\,\pi^{3/2}\,u\,(w^{2}+u^{2})}
\exp\!\left(-\frac{r^{2}}{w^{2}+u^{2}}-\frac{z^{2}}{u^{2}}\right),
\qquad u=2\sqrt{\alpha\tau}.
\label{g}
\end{equation}

\paragraph{Step 2: continuous heating.}
A beam of constant power deposits energy $P\,d\tau$ in each interval $d\tau$. At time $t$ these deposits have ages between $0$ and $t$, hence $T=P\int_0^{t}g\,d\tau$. Since $\tau=u^{2}/(4\alpha)$, we have $d\tau=u\,du/(2\alpha)$. With $\alpha C=k$ the field becomes
\begin{equation}
T(r,z,t)=\frac{P}{\pi^{3/2}k}\int_0^{L}\frac{1}{w^{2}+u^{2}}
\exp\!\left(-\frac{r^{2}}{w^{2}+u^{2}}-\frac{z^{2}}{u^{2}}\right)du,
\qquad L=2\sqrt{\alpha t}.
\label{field}
\end{equation}

\paragraph{Step 3: the field solves the stated problem.}
Each of the three conditions in (\ref{problem}) is now checked.

\emph{Heat equation.} Because $w^{2}+u^{2}=4\alpha\,[\tau+w^{2}/(4\alpha)]$, the factor of $g$ for each surface coordinate is a one-dimensional heat kernel with its time shifted. The depth factor is an unshifted one-dimensional heat kernel. A product of one-dimensional solutions in separate coordinates solves the three-dimensional equation, so $\partial g/\partial\tau=\alpha\nabla^{2}g$. For $z>0$ the factor $e^{-z^{2}/u^{2}}$ suppresses every power of $1/u$ as $u\to0$. Differentiation under the integral is therefore allowed, and $g\to0$ as $\tau\to0$. It follows that
\begin{equation}
\alpha\nabla^{2}T=P\int_0^{t}\frac{\partial g}{\partial\tau}\,d\tau
=P\,g(r,z,t)=\frac{\partial T}{\partial t}.
\label{heatcheck}
\end{equation}

\emph{Surface flux.} Differentiate (\ref{field}) with respect to $z$ and substitute $s=z/u$, for which $z\,du/u^{2}=-ds$. The result is
\begin{equation}
-k\frac{\partial T}{\partial z}=\frac{2P}{\pi^{3/2}}\int_{z/L}^{\infty}
\frac{e^{-s^{2}}}{w^{2}+z^{2}/s^{2}}
\exp\!\left(-\frac{r^{2}}{w^{2}+z^{2}/s^{2}}\right)ds .
\label{fluxcheck}
\end{equation}
The integrand is bounded by $e^{-s^{2}}/w^{2}$, which is integrable. By dominated convergence the limit $z\to0$ may be taken inside the integral. There remains $\int_0^{\infty}e^{-s^{2}}ds=\sqrt{\pi}/2$ multiplied by $2Pe^{-r^{2}/w^{2}}/(\pi^{3/2}w^{2})$, which is the flux (\ref{flux}).

\emph{Initial condition.} The exponential in (\ref{field}) does not exceed 1, so
\begin{equation}
0\le T(r,z,t)\le\frac{P}{\pi^{3/2}k}\int_0^{L}\frac{du}{w^{2}+u^{2}} .
\label{bound}
\end{equation}
The right-hand side vanishes as $t\to0$ and is bounded at all later times.

\emph{Uniqueness.} The difference of two bounded solutions has zero initial value and zero surface flux. Its even continuation to $z<0$ solves the heat equation in all space and is bounded. By the uniqueness theorem for bounded solutions it vanishes, so (\ref{field}) is the solution.

\paragraph{Step 4: the centre.}
At $r=z=0$ the exponential in (\ref{field}) equals 1, and the upper bound (\ref{bound}) is attained. The centre is therefore the hottest point. Substituting $u=w\tan\theta$ gives $du/(w^{2}+u^{2})=d\theta/w$, and
\begin{equation}
\int_0^{L}\frac{du}{w^{2}+u^{2}}=\frac1w\arctan\frac{L}{w}.
\label{arctan}
\end{equation}
Inserting this in (\ref{field}) proves (\ref{main}).

\subsection*{Limits and response time}

Write $x=L/w=2\sqrt{\alpha t}/w$. For $0<s<x$ the inequalities $1-s^{2}<1/(1+s^{2})<1$ hold. Integration from $0$ to $x$ yields
\begin{equation}
x-\frac{x^{3}}{3}<\arctan x<x .
\label{short}
\end{equation}
Replacing $\arctan x$ by $x$ in (\ref{main}) gives the planar law
\begin{equation}
T_{\rm pl}(t)=\frac{2P\sqrt{\alpha t}}{\pi^{3/2}k\,w^{2}}
=\frac{2q(0)}{k}\sqrt{\frac{\alpha t}{\pi}} .
\label{planar}
\end{equation}
By (\ref{short}) the true centre rise lies below $T_{\rm pl}$ by a fraction smaller than $x^{2}/3=4\alpha t/(3w^{2})$. This proves the first limit in (\ref{limits}).

For long times use $\arctan x=\pi/2-\arctan(1/x)$, valid for $x>0$. Then
\begin{equation}
T(0,0,t)=T_\infty\left[1-\frac{2}{\pi}\arctan\frac{w}{2\sqrt{\alpha t}}\right],
\qquad T_\infty=\frac{P}{2\sqrt{\pi}\,k\,w}.
\label{long}
\end{equation}
The last term vanishes as $t\to\infty$, which proves the second limit. Because $\arctan y<y$ for $y>0$, the amount still missing obeys
\begin{equation}
T_\infty-T(0,0,t)<\frac{P}{2\pi^{3/2}k\sqrt{\alpha t}} .
\label{missing}
\end{equation}
The ratio of the two sides tends to 1 at long times. The leading deficit therefore does not depend on the spot size, and it falls as $t^{-1/2}$.

The time $t_f$ at which the centre reaches a fraction $f$ of the steady value, with $0<f<1$, follows from $(2/\pi)\arctan x=f$:
\begin{equation}
t_f=\frac{w^{2}}{4\alpha}\tan^{2}\!\frac{\pi f}{2}.
\label{tf}
\end{equation}
For $f=1/2$ the tangent is 1, which gives the half-rise time $w^{2}/(4\alpha)$.

\subsection*{Steady effect of a conducting coating}

Let the absorbing coating have thickness $d$ and conductivity $k_{\rm c}$, a uniform temperature across its thickness, and perfect contact with the solid. In the steady state the absorbed flux and the net sideways inflow together equal the flux into the solid:
\begin{equation}
-k\left.\frac{\partial T}{\partial z}\right|_{z=0}
-k_{\rm c}d\,\nabla_{\parallel}^{2}T\big|_{z=0}=q(r).
\label{coat}
\end{equation}
Here $\nabla_{\parallel}^{2}$ is the Laplacian in the surface plane. The flux can be written as
\begin{equation}
q(r)=\frac{P}{2\pi}\int_0^{\infty}\xi\,e^{-\xi^{2}w^{2}/4}J_0(\xi r)\,d\xi .
\label{hankel}
\end{equation}
To verify this, insert the series $J_0(\xi r)=\sum_n(-1)^{n}(\xi r/2)^{2n}/(n!)^{2}$ and integrate term by term. The sum is $(2/w^{2})e^{-r^{2}/w^{2}}$, and the prefactor turns it into (\ref{flux}).

The function $J_0(\xi r)e^{-\xi z}$ satisfies Laplace's equation and decays with depth. Acting on it at $z=0$, the left side of (\ref{coat}) multiplies it by $k\xi+k_{\rm c}d\,\xi^{2}$. Dividing each component of (\ref{hankel}) by this factor gives the steady field, whose centre value is
\begin{equation}
T_{\rm c}=\frac{P}{2\pi k}\int_0^{\infty}\frac{e^{-\xi^{2}w^{2}/4}}{1+\ell\xi}\,d\xi,
\qquad \ell=\frac{k_{\rm c}d}{k}.
\label{coated}
\end{equation}
For $\ell=0$ the integral is $\sqrt{\pi}/w$, and $T_{\rm c}=T_\infty$. This confirms the steady value by a second route. For $\ell>0$ use $1-1/(1+\ell\xi)<\ell\xi$ together with $\int_0^{\infty}\xi e^{-\xi^{2}w^{2}/4}d\xi=2/w^{2}$. The fractional reduction is then bounded by
\begin{equation}
0<1-\frac{T_{\rm c}}{T_\infty}<\frac{2\ell}{\sqrt{\pi}\,w}.
\label{coatbound}
\end{equation}
Sideways conduction in the coating thus lowers the steady centre temperature, and the bound is set by the ratio of $\ell$ to the spot radius.

\subsection*{Numerical illustration: a spot on metal-coated fused silica}

Consider a model of metal-coated fused silica with $w=5\ \mu$m and absorbed power $P=1$ mW. The substrate has an assumed conductivity $k=1.4$ W/(m\,K) and an assumed volumetric heat capacity $C=1.6$ J/(cm$^{3}$\,K). All results below belong to this model.

The diffusivity is $\alpha=k/C=0.875$ mm$^{2}$/s. Equation (\ref{long}) gives the steady rise $T_\infty=40.3$ K, and the half-rise time is $w^{2}/(4\alpha)=7.14\ \mu$s. The table compares the planar law (\ref{planar}) with the centre rise (\ref{main}), for a coating that meets premise 4.

\begin{center}
\begin{tabular}{rrrrr}
$t$ ($\mu$s) & $2\sqrt{\alpha t}/w$ & $T_{\rm pl}$ (K) & $T(0,0,t)$ (K) & $T/T_\infty$ \\
\hline
1 & 0.374 & 9.60 & 9.19 & 0.228 \\
10 & 1.18 & 30.4 & 22.3 & 0.553 \\
100 & 3.74 & 96.0 & 33.6 & 0.834 \\
1000 & 11.8 & 304 & 38.1 & 0.946
\end{tabular}
\end{center}

In the first row the planar law exceeds the centre rise by 4.5 percent. In the last row it exceeds even the steady value, because it omits the sideways spread of heat in the solid. By (\ref{tf}), the fraction $f=0.9$ of the steady rise is reached after 285 $\mu$s.

For the steady effect of the coating, take an assumed thickness $d=10$ nm and an assumed coating conductivity $k_{\rm c}=10$ W/(m\,K). Then $\ell=71.4$ nm, and (\ref{coatbound}) limits the reduction of the steady centre rise to less than 1.61 percent. Evaluating (\ref{coated}) gives a reduction of 1.57 percent, and hence a steady centre rise of 39.7 K.